# Why level-optimised Dirac-Fock fine structure need not vanish as c grows: verification in Python

```python
# Ni+ [Ar]3d9 2D, Dirac-Coulomb, point nucleus, Hartree units; one CSF per level J.
# Result under test: with level-optimised (OL) orbitals and separate radial functions
# for j = l -/+ 1/2, Delta(c) = E(J=3/2) - E(J=5/2) tends to an offset Delta_inf != 0
# as c -> infinity; common radial functions (LS) or (2J+1)-averaged orbitals (AL) give 0.
# kap: Dirac kappa (d3/2: 2, d5/2: -3); lam = <l.s> = -(kap+1)/2; kh: kappa of the hole;
# q: occupation; Gam^k = 3j(ja k jb; 1/2 0 -1/2)^2; c = None means c = infinity.
# Gradients at the LS solution for rotating one subshell into a virtual v:
#   core p_j : 2 q lam_j lam_h (R1/15 - R3/35),  full d subshell: 2 mu (-11 R2 + 10 R4)/N
import numpy as np
from scipy.constants import alpha, physical_constants
from sympy import Rational, simplify
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf

Z = 28
c0 = 1.0 / alpha
CM = physical_constants['hartree-inverse meter relationship'][0] / 100.0
KAP = [-1, 1, -2, 2, -3]
LK = {-1: 0, 1: 1, -2: 1, 2: 2, -3: 2}
NOCC = {0: 3, 1: 2, 2: 1}
HOLES = [2, -3]
JN = {2: '3/2', -3: '5/2'}
lam = lambda k: -(k + 1) / 2.0
occ = lambda k, kh: 2 * abs(k) - (1 if k == kh else 0)

# exchange coefficients from 3j symbols, tested against the l.s decomposition
GAM = {}
half = Rational(1, 2)
for a in KAP:
    for b in KAP:
        la, lb = LK[a], LK[b]
        GAM[a, b] = []
        for k in range(abs(la - lb), la + lb + 1, 2):
            g = wigner_3j(abs(a) - half, k, abs(b) - half, half, 0, -half) ** 2
            f = wigner_3j(la, k, lb, 0, 0, 0) ** 2 / 2
            if la and lb:
                X = la * (la + 1) + lb * (lb + 1) - k * (k + 1)
                f *= 1 + Rational((a + 1) * (b + 1) * X, 2 * la * (la + 1) * lb * (lb + 1))
            assert simplify(g - f) == 0
            if g != 0:
                GAM[a, b].append((k, float(g)))

h = 0.04
r = np.exp(np.arange(np.log(1e-6), np.log(20.0), h))
w = h * r
RIN = [(w * r ** k)[:, None] for k in range(5)]
ROUT = [(w / r ** (k + 1))[:, None] for k in range(5)]

def slater(A, k):
    # matrix of r<^k/r>^(k+1) between pair densities; cusp-corrected trapezoid rule
    x = A * RIN[k]
    m = (A * ROUT[k]).T @ (np.cumsum(x, axis=0) - x * (0.5 + h * (2 * k + 1) / 24))
    return m + m.T

def hartree(rho):
    x = w * rho
    f = 0.5 + h / 24
    y = x / r
    return (np.cumsum(x) - f * x) / r + np.cumsum(y[::-1])[::-1] - f * y

def orthonormaliser(F):
    X = np.diag(1 / np.sqrt(w @ F ** 2))
    for _ in range(2):
        G = F @ X
        e, u = np.linalg.eigh(G.T @ (w[:, None] * G))
        X = X @ (u / np.sqrt(e)) @ u.T
    return X

class Basis:
    def __init__(s, ratio, spec):
        s.ex = {l: a * ratio ** np.arange(n) for l, (n, a) in spec.items()}
        s.L, s.X, s.T, s.S, s.Pi = {}, {}, {}, {}, {}
        for k in KAP:
            l = LK[k]
            rr = r[:, None]
            chi = rr ** (l + 1) * np.exp(-s.ex[l] * rr ** 2)
            chi = chi / np.sqrt(w @ chi ** 2)
            if l not in s.X:
                s.X[l] = orthonormaliser(chi)
                s.L[l] = chi @ s.X[l]
            D = ((l + 1 + k) / rr - 2 * s.ex[l] * rr) * chi
            s.S[k] = D @ orthonormaliser(D)
            DL = D @ s.X[l]
            s.Pi[k] = DL.T @ (w[:, None] * s.S[k])
            if k < 0:
                s.T[l] = 0.5 * DL.T @ (w[:, None] * DL)
    def local(s, k, U, c):
        L = s.L[LK[k]]
        a = L.T @ ((w * U)[:, None] * L)
        if c is None:
            return a
        b = s.S[k].T @ ((w * U)[:, None] * s.S[k])
        return np.block([[a, 0 * a], [0 * a, b]])
    def hcore(s, k, c):
        V = s.local(k, -Z / r, c)
        if c is None:
            return V + s.T[LK[k]]
        P = s.Pi[k]
        return V + np.block([[0 * P, c * P], [c * P.T, -2 * c * c * np.eye(len(P))]])

def levels(B, c, C):
    # energies and Fock matrices of both levels for one orbital set C
    P, Q, rho = {}, {}, {}
    for k in KAP:
        n = len(B.Pi[k])
        P[k] = B.L[LK[k]] @ C[k][:n]
        Q[k] = None if c is None else B.S[k] @ C[k][n:]
        rho[k] = (P[k] ** 2).sum(1) + (0 if c is None else (Q[k] ** 2).sum(1))
    Uc = hartree(2 * rho[-1] + 2 * rho[1] + 4 * rho[-2])
    Ud = {k: hartree(rho[k]) for k in HOLES}
    E = {kh: 0.0 for kh in HOLES}
    F = {kh: {} for kh in HOLES}
    for a in KAP:
        K = {}
        for b in KAP:
            K[b] = 0.0
            for i in range(P[b].shape[1]):
                A = B.L[LK[a]] * P[b][:, i:i + 1]
                if c is not None:
                    A = np.hstack([A, B.S[a] * Q[b][:, i:i + 1]])
                for k, g in GAM[a, b]:
                    K[b] = K[b] + g * slater(A, k)
        h1 = B.hcore(a, c)
        base = h1 + B.local(a, Uc, c) - 2 * K[-1] - 2 * K[1] - 4 * K[-2]
        V = {b: B.local(a, Ud[b], c) - K[b] for b in HOLES}
        for kh in HOLES:
            f = base.copy()
            for b in HOLES:
                qb = occ(b, kh)
                if a == b == kh:
                    qb = (qb - 1) * 2 * abs(b) / (2 * abs(b) - 1.0)
                f += qb * V[b]
            F[kh][a] = f
            E[kh] += 0.5 * occ(a, kh) * np.trace(C[a].T @ (h1 + f) @ C[a])
    return E, F

def diag(B, c, F):
    C = {}
    for k in KAP:
        o = 0 if c is None else len(B.Pi[k])
        C[k] = np.linalg.eigh(F[k])[1][:, o:o + NOCC[LK[k]]]
    return C

def run(B, c, wt, tied=(), guess=None):
    # minimise sum_J wt_J E_J; l values in 'tied' share one radial function
    cold = guess is None
    if cold:
        scr = 1 / (1 + 0.536 * r / (0.8853 * Z ** (-1 / 3))) ** 2
        Fold = {k: B.hcore(k, c) + B.local(k, (Z - 2) * (1 - scr) / r, c) for k in KAP}
        C = diag(B, c, Fold)
    else:
        C = {}
        for k in KAP:
            m = guess[k][:len(B.Pi[k])]
            if c is not None:
                m = np.vstack([m, B.Pi[k].T @ m / (2 * c)])
            e, u = np.linalg.eigh(m.T @ m)
            C[k] = m @ (u / np.sqrt(e)) @ u.T
    hist = []
    for it in range(120):
        E, F = levels(B, c, C)
        qq = {k: sum(wt[j] * occ(k, j) for j in wt) for k in KAP}
        Fe = {k: sum(wt[j] * occ(k, j) * F[j][k] for j in wt) / qq[k] for k in KAP}
        for l in tied:
            a, b = l, -(l + 1)
            Fe[a] = Fe[b] = (qq[a] * Fe[a] + qq[b] * Fe[b]) / (qq[a] + qq[b])
        er = []
        for k in KAP:
            m = Fe[k] @ C[k] @ C[k].T
            er.append((m - m.T).ravel())
        er = np.concatenate(er)
        if np.abs(er).max() < 2e-7:
            return E, C, F
        if cold and it < 6:
            Fold = {k: 0.6 * Fold[k] + 0.4 * Fe[k] for k in KAP}
            Fe = Fold
        elif it > 0:
            hist = (hist + [(Fe, er)])[-8:]
            M = np.array([x[1] for x in hist])
            d = np.linalg.norm(M, axis=1)
            M = M / d[:, None]
            y = np.linalg.lstsq(M @ M.T, 1 / d, rcond=1e-12)[0] / d
            y = y / y.sum()
            Fe = {k: sum(yi * x[0][k] for yi, x in zip(y, hist)) for k in KAP}
        C = diag(B, c, Fe)
    raise RuntimeError('SCF not converged')

def molecule(B):
    bas = [[l, [float(a), 1.0]] for l in range(3) for a in B.ex[l]]
    return gto.M(atom='Ni 0 0 0', basis={'Ni': bas}, charge=1, spin=1, verbose=0)

def determinant(mol, B, C, kh):
    # alpha and beta coefficients of the occupied two-component spinors
    loc = mol.ao_loc_2c()
    cols = []
    for k in KAP:
        l = LK[k]
        cf = B.X[l] @ C[k]
        off = 0 if k > 0 else 2 * l
        for i in range(NOCC[l]):
            for m in range(occ(k, kh)):
                v = np.zeros(loc[-1])
                for ib in range(mol.nbas):
                    if mol.bas_angular(ib) == l:
                        p = np.argmin(abs(np.log(B.ex[l] / mol.bas_exp(ib)[0])))
                        v[loc[ib] + off + m] = cf[p, i]
                cols.append(v)
    ca, cb = mol.sph2spinor_coeff()
    cols = np.array(cols).T
    return ca @ cols, cb @ cols

def spin_square(S, A, Bt):
    aa, bb, ab = A.conj().T @ S @ A, Bt.conj().T @ S @ Bt, A.conj().T @ S @ Bt
    ba = ab.conj().T
    Ms = [(ab + ba) / 2, (-1j * ab + 1j * ba) / 2, (aa - bb) / 2]
    return 0.75 * A.shape[1] + sum(np.trace(m) ** 2 - np.trace(m @ m) for m in Ms).real

def det_energy(h1, eri, A, Bt):
    sp = [A, Bt]
    D = {(s, t): sp[s] @ sp[t].conj().T for s in range(2) for t in range(2)}
    Dt = np.ascontiguousarray((D[0, 0] + D[1, 1]).real)
    vj = scf.hf.dot_eri_dm(eri, Dt, hermi=1, with_k=False)[0]
    e = np.sum(h1 * Dt) + 0.5 * np.sum(vj * Dt)
    for s, t in D:
        kr = scf.hf.dot_eri_dm(eri, np.ascontiguousarray(D[s, t].real), hermi=0, with_j=False)[1]
        ki = scf.hf.dot_eri_dm(eri, np.ascontiguousarray(D[s, t].imag), hermi=0, with_j=False)[1]
        e -= 0.5 * np.einsum('ms,sm', kr + 1j * ki, D[t, s]).real
    return e

B = Basis(2.2, {0: (22, 0.15), 1: (17, 0.10), 2: (12, 0.06)})
print(f"Z = {Z}, c0 = {c0:.6f} au, 1 Eh = {CM:.2f} cm-1")
print("basis 22s17p12d, ratio 2.2, lowest exponents 0.15 0.10 0.06 bohr^-2")
print(f"grid: {len(r)} points, log step {h}")

# one-electron Dirac matrix against the Sommerfeld formula for 3d
num, ex = {}, {}
for k in HOLES:
    num[k] = np.linalg.eigvalsh(B.hcore(k, c0))[len(B.Pi[k])]
    gam = np.sqrt(k * k - (Z / c0) ** 2)
    ex[k] = c0 ** 2 * ((1 + (Z / c0 / (3 - abs(k) + gam)) ** 2) ** -0.5 - 1)
    assert abs(num[k] / ex[k] - 1) < 1e-3
assert abs((num[-3] - num[2]) / (ex[-3] - ex[2]) - 1) < 1e-2
print(f"hydrogenic 3d splitting: basis {num[-3]-num[2]:.5f}, exact {ex[-3]-ex[2]:.5f} Eh")

# common radial functions at c = infinity
ER, CR, FR = run(B, None, {-3: 1.0}, tied=(1, 2))
ER2 = run(B, None, {2: 1.0}, tied=(1, 2), guess=CR)[0]
assert abs(ER[2] - ER[-3]) < 1e-9 and abs(ER2[2] - ER[-3]) < 1e-8
ELS = ER[-3]
print(f"E_LS (both J) = {ELS:.6f} Eh")

def fd(kh, k, col, v, t=1e-4):
    e = []
    for s in (t, -t):
        C = {x: CR[x].copy() for x in KAP}
        C[k][:, col] = np.cos(s) * CR[k][:, col] + np.sin(s) * v
        e.append(levels(B, None, C)[0][kh])
    return (e[0] - e[1]) / (2 * t)

Pd = B.L[2] @ CR[2]
proj = lambda k, x: x - CR[k] @ (CR[k].T @ x)
up = proj(-2, (slater(B.L[1] * Pd, 1) / 15 - slater(B.L[1] * Pd, 3) / 35) @ CR[-2][:, 1])
ud = proj(2, (-11 * slater(B.L[2] * Pd, 2) + 10 * slater(B.L[2] * Pd, 4)) @ CR[2][:, 0])
npn, ndn = np.linalg.norm(up), np.linalg.norm(ud)
print(f"R1/15 - R3/35 (3p, best v) = {npn:.6f} Eh")
print(f"-11 R2 + 10 R4 (3d, best v) = {ndn:.6f} Eh")
for kh, other, mu, N in ((2, -3, 2.0, 210), (-3, 2, 20 / 9, 350)):
    gp, gd = 2 * 4 * lam(-2) * lam(kh) * npn, 2 * mu * ndn / N
    fp, fdd = fd(kh, -2, 1, up / npn), fd(kh, other, 0, ud / ndn)
    assert abs(fp / gp - 1) < 1e-3 and abs(fdd / gd - 1) < 1e-3
    print(f"J={JN[kh]} dE/dtheta 3p3/2: formula {gp:.6f}, fin.diff {fp:.6f} Eh")
    print(f"J={JN[kh]} dE/dtheta 3d{JN[other]}: formula {gd:.6f}, fin.diff {fdd:.6f} Eh")

# level optimisation at c = infinity
low, CO = {}, {}
for name, tied in (('p free', (2,)), ('d free', (1,)), ('all free', ())):
    for kh in HOLES:
        E, C, _ = run(B, None, {kh: 1.0}, tied=tied, guess=CR)
        low[name, kh] = E[kh] - ELS
        CO[kh] = C
        assert low[name, kh] < -1e-8
    print(f"E-E_LS {name}: J=3/2 {low[name,2]:.4e}, J=5/2 {low[name,-3]:.4e} Eh,"
          f" ratio {low[name,2]/low[name,-3]:.3f}")
assert abs(low['p free', 2] / low['p free', -3] / 2.25 - 1) < 0.10
assert abs(low['d free', 2] / low['d free', -3] / 2.5 - 1) < 0.20
mol = molecule(B)
S = mol.intor('int1e_ovlp')
for kh in HOLES:
    quad = 0.0
    for k in KAP:
        x = proj(k, CO[kh][k]) @ np.linalg.inv(CR[k].T @ CO[kh][k])
        quad += occ(k, kh) * np.sum(proj(k, FR[kh][k] @ CR[k]) * x)
    assert abs(quad / low['all free', kh] - 1) < 0.05
    s_ls = spin_square(S, *determinant(mol, B, CR, kh))
    s_ol = spin_square(S, *determinant(mol, B, CO[kh], kh))
    assert abs(s_ls - 0.75) < 1e-7 and s_ol > 0.75 + 1e-6
    print(f"J={JN[kh]} g.x/2 = {quad:.4e} Eh; <S^2> LS {s_ls:.6f}, OL {s_ol:.6f}")
off = low['all free', 2] - low['all free', -3]
assert off < -1e-6
print(f"Delta_inf (OL) = {off:.4e} Eh = {off*CM:.2f} cm-1")
AL = {2: 0.4, -3: 0.6}
EA, CA, _ = run(B, None, AL, guess=CO[2])
assert abs(EA[2] - EA[-3]) < 1e-7 and abs(EA[2] - ELS) < 1e-7
print(f"|Delta_inf| (AL, start from OL orbitals) = {abs(EA[2]-EA[-3]):.1e} Eh")

# energy expression against explicit spinor determinants with pyscf integrals
Bs = Basis(3.2, {0: (14, 0.2), 1: (10, 0.15), 2: (7, 0.1)})
ms = molecule(Bs)
eri = ms.intor('int2e', aosym='s8')
h1s = ms.intor('int1e_kin') + ms.intor('int1e_nuc')
Es, Cs, _ = run(Bs, None, {-3: 1.0}, tied=(1, 2))
er_, ep_ = {}, {}
for kh in HOLES:
    E, C, _ = run(Bs, None, {kh: 1.0}, guess=Cs)
    er_[kh], ep_[kh] = E[kh], det_energy(h1s, eri, *determinant(ms, Bs, C, kh))
    assert abs(er_[kh] - ep_[kh]) < 3e-4
assert abs((er_[2] - er_[-3]) - (ep_[2] - ep_[-3])) < 2e-6
print(f"14s10p7d (ratio 3.2) E_OL(5/2): radial {er_[-3]:.5f}, determinant {ep_[-3]:.5f} Eh")
print(f"14s10p7d Delta_inf: radial {er_[2]-er_[-3]:.4e}, determinant {ep_[2]-ep_[-3]:.4e} Eh")

# four-component calculations at finite c
dol, dal = {}, {}
G, GA = dict(CO), CA
for s in (16, 8, 2, 1):
    e = {}
    for kh in HOLES:
        E, G[kh], _ = run(B, s * c0, {kh: 1.0}, guess=G[kh])
        e[kh] = E[kh]
    dol[s] = e[2] - e[-3]
    E, GA, _ = run(B, s * c0, AL, guess=GA)
    dal[s] = E[2] - E[-3]
print(f"E_OL at c0: J=5/2 {e[-3]:.6f}, J=3/2 {e[2]:.6f} Eh")
for s in (1, 2, 8, 16):
    print(f"c={s}c0: OL {dol[s]:.4e}, OL-offset {dol[s]-off:.4e}, AL {dal[s]:.4e} Eh")
for s in (1, 2, 8, 16):
    print(f"c={s}c0 times (c/c0)^2: OL {dol[s]*s*s:.4e}, OL-offset {(dol[s]-off)*s*s:.4e},"
          f" AL {dal[s]*s*s:.4e} Eh")
xo, xa = (4 * dol[16] - dol[8]) / 3, (4 * dal[16] - dal[8]) / 3
assert abs(xo - off) < 1e-6 and abs(xa) < 1e-6
assert abs((dol[16] - off) * 4 / (dol[8] - off) - 1) < 0.01
assert abs(dal[16] * 4 / dal[8] - 1) < 0.01
assert abs(dol[16] * 4 / dol[8] - 1) > 0.05
assert dol[1] > 0 and dal[1] > 0
print(f"extrapolation from 8c0, 16c0: OL {xo:.4e}, AL {xa:.1e} Eh")
print(f"OL order inverts near c = {np.sqrt((dol[8]-off)*64/abs(off)):.1f} c0")
print(f"at c0: OL raw {dol[1]*CM:.1f}, OL corrected {(dol[1]-off)*CM:.1f}, AL {dal[1]*CM:.1f} cm-1")
print(f"|offset| / corrected splitting = {100*abs(off)/(dol[1]-off):.2f} %")
print(f"corrected OL minus AL at c0 = {(dol[1]-off-dal[1])*CM:.1f} cm-1")
print("OK")
```

Output:

```
Z = 28, c0 = 137.035999 au, 1 Eh = 219474.63 cm-1
basis 22s17p12d, ratio 2.2, lowest exponents 0.15 0.10 0.06 bohr^-2
grid: 421 points, log step 0.04
hydrogenic 3d splitting: basis 0.10170, exact 0.10176 Eh
E_LS (both J) = -1506.590262 Eh
R1/15 - R3/35 (3p, best v) = 0.001152 Eh
-11 R2 + 10 R4 (3d, best v) = 0.644265 Eh
J=3/2 dE/dtheta 3p3/2: formula -0.006913, fin.diff -0.006914 Eh
J=3/2 dE/dtheta 3d5/2: formula 0.012272, fin.diff 0.012272 Eh
J=5/2 dE/dtheta 3p3/2: formula 0.004609, fin.diff 0.004608 Eh
J=5/2 dE/dtheta 3d3/2: formula 0.008181, fin.diff 0.008181 Eh
E-E_LS p free: J=3/2 -4.3556e-06, J=5/2 -1.9314e-06 Eh, ratio 2.255
E-E_LS d free: J=3/2 -2.0699e-05, J=5/2 -8.2645e-06 Eh, ratio 2.505
E-E_LS all free: J=3/2 -2.5349e-05, J=5/2 -1.0326e-05 Eh, ratio 2.455
J=3/2 g.x/2 = -2.5354e-05 Eh; <S^2> LS 0.750000, OL 0.750056
J=5/2 g.x/2 = -1.0326e-05 Eh; <S^2> LS 0.750000, OL 0.750022
Delta_inf (OL) = -1.5022e-05 Eh = -3.30 cm-1
|Delta_inf| (AL, start from OL orbitals) = 1.3e-09 Eh
14s10p7d (ratio 3.2) E_OL(5/2): radial -1506.18968, determinant -1506.18968 Eh
14s10p7d Delta_inf: radial -1.4792e-05, determinant -1.4792e-05 Eh
E_OL at c0: J=5/2 -1519.067179, J=3/2 -1519.060084 Eh
c=1c0: OL 7.0948e-03, OL-offset 7.1098e-03, AL 7.1071e-03 Eh
c=2c0: OL 1.7835e-03, OL-offset 1.7985e-03, AL 1.7973e-03 Eh
c=8c0: OL 9.7787e-05, OL-offset 1.1281e-04, AL 1.1271e-04 Eh
c=16c0: OL 1.3185e-05, OL-offset 2.8207e-05, AL 2.8181e-05 Eh
c=1c0 times (c/c0)^2: OL 7.0948e-03, OL-offset 7.1098e-03, AL 7.1071e-03 Eh
c=2c0 times (c/c0)^2: OL 7.1338e-03, OL-offset 7.1939e-03, AL 7.1893e-03 Eh
c=8c0 times (c/c0)^2: OL 6.2584e-03, OL-offset 7.2198e-03, AL 7.2135e-03 Eh
c=16c0 times (c/c0)^2: OL 3.3754e-03, OL-offset 7.2211e-03, AL 7.2144e-03 Eh
extrapolation from 8c0, 16c0: OL -1.5015e-05, AL 4.7e-09 Eh
OL order inverts near c = 21.9 c0
at c0: OL raw 1557.1, OL corrected 1560.4, AL 1559.8 cm-1
|offset| / corrected splitting = 0.21 %
corrected OL minus AL at c0 = 0.6 cm-1
OK
```
